# Choosing Angular Channels and Radial Basis for a Shallow-Acceptor Calculation: a numerical check

```python
"""Shallow acceptor in the spherical Baldereschi-Lipari model.

Result under test: the ground state is [f(r) + g(r) Q(n)] chi, where
Q(n) = (n.J)^2 - 5/4, J = 3/2, and f, g solve
  -f'' - 2f'/r - 2f/r + mu (g'' + 5g'/r + 3g/r^2) = E f
  -g'' - 2g'/r + 6g/r^2 - 2g/r + mu (f'' - f'/r) = E g.
Energy unit R0 = Ry/(eps^2 gamma1), length unit a0 = a_Bohr eps gamma1.
mu = (4 gamma2 + 6 gamma3)/(5 gamma1) is the valence-band coupling;
gamma1..3 are Luttinger parameters, eps the static relative permittivity.
Hole energies are positive into the band; a bound hole has E < 0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, block_diag
from scipy.special import eval_genlaguerre, poch, roots_laguerre
from pyscf import gto


# ---------- angular momentum matrices ----------
def spin_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [((up + up.T) / 2).astype(complex), (up - up.T) / 2j,
            np.diag(m).astype(complex)]


def quadrupole(mats, j):
    """Symmetric traceless products of angular momentum components."""
    one = np.eye(len(mats[0]))
    return [[(mats[a] @ mats[b] + mats[b] @ mats[a]) / 2
             - (a == b) * j * (j + 1) / 3 * one for b in range(3)]
            for a in range(3)]


# ---------- test of the radial reduction by direct differentiation ----------
def test_radial_reduction():
    A = quadrupole(spin_matrices(1.5), 1.5)
    X = sp.symbols('x y z', real=True)
    rho = sp.symbols('rho', positive=True)
    point = (0.3, -0.5, 0.8)
    r0 = float(np.linalg.norm(point))
    n = np.array(point) / r0
    Q = sum(A[a][b] * n[a] * n[b] for a in range(3) for b in range(3))
    assert np.allclose(Q @ Q, np.eye(4), atol=1e-12)
    r = sp.sqrt(X[0]**2 + X[1]**2 + X[2]**2)
    f = sp.exp(-sp.Rational(7, 10) * rho)
    g = rho * sp.exp(-sp.Rational(13, 10) * rho)

    def hessian(expr):
        entries = [sp.diff(expr, a, b) for a in X for b in X]
        return np.array(sp.lambdify(X, entries, 'math')(*point)).reshape(3, 3)

    def radial(expr):
        return float(expr.subs(rho, r0))

    hf = hessian(f.subs(rho, r))
    on_f = sum(A[a][b] * hf[a, b] for a in range(3) for b in range(3))
    s_to_d = radial(sp.diff(f, rho, 2) - sp.diff(f, rho) / rho)
    assert np.allclose(on_f, s_to_d * Q, atol=1e-10)
    on_g = np.zeros((4, 4), complex)
    lap_g = np.zeros((4, 4), complex)
    for k in range(3):
        for l in range(3):
            h = hessian(g.subs(rho, r) * X[k] * X[l] / r**2)
            lap_g += np.trace(h) * A[k][l]
            for a in range(3):
                for b in range(3):
                    on_g += h[a, b] * A[a][b] @ A[k][l]
    g1, g2 = sp.diff(g, rho), sp.diff(g, rho, 2)
    d_to_s = radial(g2 + 5 * g1 / rho + 3 * g / rho**2)
    assert np.allclose(on_g, d_to_s * np.eye(4), atol=1e-10)
    d_lap = radial(g2 + 2 * g1 / rho - 6 * g / rho**2)
    assert np.allclose(lap_g, d_lap * Q, atol=1e-10)


test_radial_reduction()


# ---------- coupled radial problem in Laguerre functions ----------
def laguerre_parts(r, size, beta):
    """s and d functions and slopes, with the factor exp(-beta r) removed."""
    n = np.arange(size)[:, None]
    x = 2 * beta * np.asarray(r, float)[None, :]

    def poly(alpha):
        value = eval_genlaguerre(n, alpha, x)
        lower = eval_genlaguerre(np.maximum(n - 1, 0), alpha + 1, x)
        norm = (2 * beta)**1.5 / np.sqrt(poch(n + 1.0, alpha))
        return norm * value, -norm * np.where(n > 0, lower, 0.0)

    s, s_x = poly(2)
    q, q_x = poly(4)
    d, d_x = x * q, q + x * q_x
    return s, 2 * beta * (s_x - s / 2), d, 2 * beta * (d_x - d / 2)


def radial_matrices(size, beta):
    x, w = roots_laguerre(size + 4)
    r, w = x / (2 * beta), w / (2 * beta)
    s, ds, d, dd = laguerre_parts(r, size, beta)
    overlap = block_diag((s * r**2 * w) @ s.T, (d * r**2 * w) @ d.T)
    assert np.allclose(overlap, np.eye(2 * size), atol=1e-8)
    K0 = block_diag((ds * r**2 * w) @ ds.T,
                    (dd * r**2 * w) @ dd.T + 6 * (d * w) @ d.T)
    cross = -(ds * r**2 * w) @ (dd + 3 * d / r).T
    zero = np.zeros((size, size))
    K1 = np.block([[zero, cross], [cross.T, zero]])
    V = -2 * block_diag((s * r * w) @ s.T, (d * r * w) @ d.T)
    R = block_diag((s * r**3 * w) @ s.T, (d * r**3 * w) @ d.T)
    return K0, K1, V, R


SIZE, BETA = 60, 2.0
K0, K1, V, R = radial_matrices(SIZE, BETA)


def radial_energy(mu, size=SIZE):
    keep = np.r_[0:size, SIZE:SIZE + size]
    return eigh((K0 + mu * K1 + V)[np.ix_(keep, keep)], eigvals_only=True)[0]


# hydrogen limit: 1s, 2s, then 3s and 3d together
hydrogen = eigh(K0 + V, eigvals_only=True)[:4]
assert np.allclose(hydrogen, [-1, -1/4, -1/9, -1/9], atol=1e-7)

# ---------- germanium, rough typical parameters ----------
gamma1, gamma2, gamma3 = 13.4, 4.2, 5.7
eps, split_eV = 15.4, 0.29
screen_nm, density_cm3, temperature = 0.1, 1e14, 10.0
mu = (4 * gamma2 + 6 * gamma3) / (5 * gamma1)
rydberg_meV = 1e3 * const.value('Rydberg constant times hc in eV')
R0 = rydberg_meV / (eps**2 * gamma1)
a0 = 1e9 * const.value('Bohr radius') * eps * gamma1

energies, vectors = eigh(K0 + mu * K1 + V)
E, c = energies[0], vectors[:, 0]
kinetic, potential = c @ (K0 + mu * K1) @ c, c @ V @ c
d_weight = np.sum(c[SIZE:]**2)
mean_r = c @ R @ c
sizes = (5, 10, 20, 40, 60)
convergence = [radial_energy(mu, k) for k in sizes]
assert abs(convergence[-1] - convergence[-2]) < 1e-6
A0, A1, AV, _ = radial_matrices(SIZE, 3.0)
E_other_beta = eigh(A0 + mu * A1 + AV, eigvals_only=True)[0]
assert abs(E_other_beta - E) < 1e-6
assert abs(2 * kinetic + potential) < 1e-5

table_mu = (0.0, 0.2, 0.4, 0.6, 0.8, 0.9)
table_E = [radial_energy(m) for m in table_mu]
for m, e in zip(table_mu, table_E):
    assert -1 / (1 - m) - 1e-8 <= e <= -1 + 1e-8

# slopes at the origin; pointwise values converge only like 1/SIZE
s, ds, d, dd = laguerre_parts([0.0], SIZE, BETA)
f_zero = c[:SIZE] @ s[:, 0]
slope_f = c[:SIZE] @ ds[:, 0] / f_zero
slope_g = c[SIZE:] @ dd[:, 0] / f_zero
slope_f_law = -1 / (1 - mu**2)
slope_g_law = -mu / (4 * (1 - mu**2))
assert abs(slope_f / slope_f_law - 1) < 0.1
assert abs(slope_g / slope_g_law - 1) < 0.1


# ---------- independent road: multi-component 3D Gaussian basis ----------
def gaussian_problem(shells, c_diag, c_off, split=None):
    """Four-band (split None) or six-band Hamiltonian and overlap."""
    exponents = 0.04 * 2.7**np.arange(12)
    basis = [[l, [float(a), 1.0]] for l in shells for a in exponents]
    mol = gto.M(atom='H 0 0 0', basis={'H': basis}, spin=1,
                unit='Bohr', verbose=0)
    S = mol.intor('int1e_ovlp')
    n = len(S)
    P = -mol.intor('int1e_ipipovlp', comp=9).reshape(3, 3, n, n)
    scalar = P[0, 0] + P[1, 1] + P[2, 2] + 2 * mol.intor('int1e_nuc')
    if split is None:
        A, factor, dim = quadrupole(spin_matrices(1.5), 1.5), 1.0, 4
    else:
        orbital = [np.kron(m, np.eye(2)) for m in spin_matrices(1)]
        spin = [np.kron(np.eye(3), m) for m in spin_matrices(0.5)]
        A, factor, dim = quadrupole(orbital, 1), 3.0, 6
    H = np.kron(np.eye(dim), scalar).astype(complex)
    for a in range(3):
        for b in range(3):
            strength = factor * (c_diag if a == b else c_off)
            H -= strength * np.kron(A[a][b], P[a, b])
    if split is not None:
        dot = sum(o @ t for o, t in zip(orbital, spin))
        H += np.kron(split * 2 / 3 * (np.eye(6) / 2 - dot), S)
    return H, np.kron(np.eye(dim), S)


def lowest(problem, count=5):
    return eigh(*problem, eigvals_only=True, subset_by_index=[0, count - 1])


four = lowest(gaussian_problem((0, 2), mu, mu))
assert np.ptp(four[:4]) < 1e-6 and four[4] - four[3] > 0.05
assert -1e-6 < four[0] - E < 2e-3

# cubic warping: no first-order effect in the ground quartet
H_sph, S_sph = gaussian_problem((0, 2, 4), mu, mu)
H_cub, _ = gaussian_problem((0, 2, 4), 2 * gamma2 / gamma1,
                            2 * gamma3 / gamma1)
e_sph, quartet = eigh(H_sph, S_sph, subset_by_index=[0, 3])
first_order = np.abs(quartet.conj().T @ (H_cub - H_sph) @ quartet).max()
assert first_order < 1e-6
e_cub = lowest((H_cub, S_sph), 4)
assert e_cub[0] < e_sph[0]
cubic_shift = e_sph[0] - e_cub[0]

# split-off band: very large splitting must return the four-band energy
far = lowest(gaussian_problem((0, 2), mu, mu, split=1e6))
assert abs(far[0] - four[0]) < 1e-3
split_ratio = 1e3 * split_eV / R0
six = lowest(gaussian_problem((0, 2), mu, mu, split=split_ratio))
assert six[0] < four[0]
split_shift = four[0] - six[0]

# incomplete screening: extra potential -(2/r)(eps - 1) exp(-r/length)
length = screen_nm / a0
t, wt = roots_laguerre(60)
r = length * t
s, _, d, _ = laguerre_parts(r, SIZE, BETA)
weight = -2 * (eps - 1) * length * wt * r * np.exp(-2 * BETA * r)
near = block_diag((s * weight) @ s.T, (d * weight) @ d.T)
E_near = eigh(K0 + mu * K1 + V + near, eigvals_only=True)[0]
screen_shift = E - E_near

spacing = (3 / (4 * np.pi * density_cm3 * 1e-21))**(1 / 3)
neighbour_meV = R0 * 2 * a0 / spacing
thermal_meV = 1e3 * const.k * temperature / const.e

# ---------- output ----------
print(f"gamma1, gamma2, gamma3 = {gamma1}, {gamma2}, {gamma3}")
print(f"relative permittivity = {eps}")
print(f"spin-orbit splitting = {split_eV} eV = {split_ratio:.1f} R0")
print(f"coupling mu = {mu:.4f}")
print(f"energy unit R0 = {R0:.3f} meV")
print(f"length unit a0 = {a0:.2f} nm")
print("mu=0 levels (R0):", " ".join(f"{e:.6f}" for e in hydrogen))
print(f"Laguerre decay constant beta = {BETA} 1/a0")
for k, e in zip(sizes, convergence):
    print(f"functions per channel {k:2d}: E = {e:.7f} R0")
print(f"E with beta = 3: {E_other_beta:.7f} R0")
for m, e in zip(table_mu, table_E):
    print(f"table mu = {m:.1f}: E = {e:.5f} R0")
print(f"lower bound -1/(1-mu) = {-1 / (1 - mu):.3f} R0")
print(f"binding energy = {-E * R0:.3f} meV")
print(f"d-like weight = {d_weight:.4f}")
print(f"mean radius = {mean_r:.4f} a0 = {mean_r * a0:.2f} nm")
print(f"kinetic energy = {kinetic:.5f} R0")
print(f"potential energy = {potential:.5f} R0")
print(f"f'(0)/f(0): basis {slope_f:.3f}, law {slope_f_law:.3f} 1/a0")
print(f"g'(0)/f(0): basis {slope_g:.3f}, law {slope_g_law:.3f} 1/a0")
print(f"3D Gaussian four-band E = {four[0]:.6f} R0")
print(f"next even level in that basis = {four[4]:.4f} R0")
print(f"largest first-order cubic element = {first_order:.1e} R0")
print(f"cubic warping (s, d, g only; not converged) adds {cubic_shift * R0:.3f} meV to binding")
print(f"six-band E at splitting 1e6 R0 = {far[0]:.6f} R0")
print(f"split-off band (isotropic model only) adds {split_shift * R0:.3f} meV to binding")
print(f"assumed screening length = {screen_nm} nm")
print(f"incomplete screening adds {screen_shift * R0:.2f} meV")
print(f"impurity density = {density_cm3:.0e} cm^-3")
print(f"mean impurity sphere radius = {spacing:.0f} nm")
print(f"neighbour Coulomb scale = {neighbour_meV:.2f} meV")
print(f"kT at {temperature:.0f} K = {thermal_meV:.2f} meV")
print("no test failed")
```

Printed output:

```
gamma1, gamma2, gamma3 = 13.4, 4.2, 5.7
relative permittivity = 15.4
spin-orbit splitting = 0.29 eV = 67.7 R0
coupling mu = 0.7612
energy unit R0 = 4.281 meV
length unit a0 = 10.92 nm
mu=0 levels (R0): -1.000000 -0.250000 -0.111111 -0.111111
Laguerre decay constant beta = 2.0 1/a0
functions per channel  5: E = -2.2261572 R0
functions per channel 10: E = -2.2263832 R0
functions per channel 20: E = -2.2263903 R0
functions per channel 40: E = -2.2263906 R0
functions per channel 60: E = -2.2263906 R0
E with beta = 3: -2.2263906 R0
table mu = 0.0: E = -1.00000 R0
table mu = 0.2: E = -1.03742 R0
table mu = 0.4: E = -1.17081 R0
table mu = 0.6: E = -1.50292 R0
table mu = 0.8: E = -2.58020 R0
table mu = 0.9: E = -4.76834 R0
lower bound -1/(1-mu) = -4.188 R0
binding energy = 9.532 meV
d-like weight = 0.2675
mean radius = 0.7408 a0 = 8.09 nm
kinetic energy = 2.22639 R0
potential energy = -4.45278 R0
f'(0)/f(0): basis -2.398, law -2.378 1/a0
g'(0)/f(0): basis -0.459, law -0.452 1/a0
3D Gaussian four-band E = -2.226115 R0
next even level in that basis = -0.6600 R0
largest first-order cubic element = 1.2e-13 R0
cubic warping (s, d, g only; not converged) adds 0.505 meV to binding
six-band E at splitting 1e6 R0 = -2.226119 R0
split-off band (isotropic model only) adds 0.182 meV to binding
assumed screening length = 0.1 nm
incomplete screening adds 0.88 meV
impurity density = 1e+14 cm^-3
mean impurity sphere radius = 134 nm
neighbour Coulomb scale = 0.70 meV
kT at 10 K = 0.86 meV
no test failed
```
